# Avoided crossing in the guest–host rattler chain

## Premises and conventions

An infinite straight chain of identical cages has spacing $a$. Each cage has mass $M$ and is joined to each of its two neighbours by a spring of constant $K$. Each cage holds one guest of mass $m$, bound to it by a spring of constant $k$. Guests do not act on each other or on other cages. All springs are harmonic, and all motion is along the chain.

The displacements of cage $n$ and its guest from equilibrium are $u_n$ and $v_n$. Frequencies $\omega$ are angular and non-negative. The wavenumber is taken in $0\le q\le\pi/a$, since $q$ and $-q$ give the same frequencies. Define

$$\omega_0=\sqrt{k/m},\qquad \mu=\frac mM,\qquad \Omega(q)=2\sqrt{\frac KM}\,\sin\frac{qa}{2},\qquad \Omega_m=2\sqrt{\frac KM}.$$

Here $\omega_0$ is the guest frequency in a cage held fixed, and $\Omega(q)$ is the frequency of the chain of empty cages. These two curves are the uncoupled reference. They cross inside the zone if $\omega_0<\Omega_m$.

## Results

**Dispersion relation.**

$$K\left(2\sin\frac{qa}{2}\right)^2=\omega^2\left[M+\frac{m\,\omega_0^2}{\omega_0^2-\omega^2}\right]\tag{1}$$

**Branches.** Each $q$ has two frequencies,

$$\omega_\pm=\tfrac12\left[\sqrt{(\Omega+\omega_0)^2+\mu\omega_0^2}\pm\sqrt{(\Omega-\omega_0)^2+\mu\omega_0^2}\right].\tag{2}$$

**Sound speed.** The acoustic branch $\omega_-$ starts with slope

$$c=a\sqrt{\frac{K}{M+m}}.\tag{3}$$

**Gap.** The acoustic branch stays below $\omega_0$. No travelling wave exists for

$$\omega_-(\pi/a)<\omega<\omega_0\sqrt{1+m/M}.\tag{4}$$

**Avoided crossing.** If $\omega_0<\Omega_m$, the two branches are closest where $\Omega(q)=\omega_0$. There

$$\omega_+-\omega_-=\omega_0\sqrt{\frac mM},\qquad \frac{d\omega_\pm}{dq}=\frac{1}{\sqrt{4+\mu}}\,\frac{d\Omega}{dq}.\tag{5}$$

## Proof

### Step 1: equations of motion

Newton's law for a cage and its guest, with $k=m\omega_0^2$, reads

$$M\ddot u_n=K(u_{n+1}+u_{n-1}-2u_n)+m\omega_0^2(v_n-u_n),$$

$$m\ddot v_n=-m\omega_0^2(v_n-u_n).$$

The equations are linear and unchanged by a shift of one spacing, so insert $u_n=u\,e^{i(qna-\omega t)}$ and $v_n=v\,e^{i(qna-\omega t)}$. Since $e^{iqa}+e^{-iqa}-2=-4\sin^2(qa/2)$,

$$-M\omega^2u=-K\left(2\sin\frac{qa}{2}\right)^2u+m\omega_0^2(v-u),\tag{6}$$

$$(\omega_0^2-\omega^2)\,v=\omega_0^2\,u.\tag{7}$$

### Step 2: elimination of the guest

If $\omega=\omega_0$, equation (7) gives $u=0$, and (6) then gives $v=0$. There is thus no mode at $\omega_0$, and (7) may be divided:

$$\frac vu=\frac{\omega_0^2}{\omega_0^2-\omega^2},\qquad v-u=\frac{\omega^2}{\omega_0^2-\omega^2}\,u.$$

The guest moves in phase with its cage below $\omega_0$ and in antiphase above it. Also $u\ne0$, since $u=0$ would give $v=0$. Inserting $v-u$ in (6) and dividing by $u$ gives (1). The bracket in (1) is the effective mass of a filled cage at frequency $\omega$.

### Step 3: the two branches

Divide (1) by $M$ and multiply by $\omega_0^2-\omega^2$. With $x=\omega^2$,

$$P(x)\equiv x^2-Sx+\Omega^2\omega_0^2=0,\qquad S=\Omega^2+(1+\mu)\omega_0^2.\tag{8}$$

The combinations

$$S\pm2\Omega\omega_0=(\Omega\pm\omega_0)^2+\mu\omega_0^2\tag{9}$$

are both positive. Their product is the discriminant $S^2-4\Omega^2\omega_0^2$, so the roots are real and distinct. Their sum $S$ is positive and their product is not negative, so neither root is negative. Call them $\omega_+^2>\omega_-^2\ge0$. Then

$$\omega_+\omega_-=\Omega\omega_0,\qquad \omega_+^2+\omega_-^2=S,\tag{10}$$

and therefore $(\omega_+\pm\omega_-)^2=S\pm2\Omega\omega_0$. Taking positive square roots with the help of (9),

$$\omega_+\pm\omega_-=\sqrt{(\Omega\pm\omega_0)^2+\mu\omega_0^2}.\tag{11}$$

Half the sum and half the difference of these two equations give (2).

### Step 4: sound speed

At $q=0$, $\Omega=0$ and (2) gives $\omega_-=0$ and $\omega_+=\omega_0\sqrt{1+\mu}$. By (10), $\omega_-=\Omega\omega_0/\omega_+$. As $q\to0$, $\Omega/q\to a\sqrt{K/M}$, so

$$\frac{\omega_-}{q}\to\frac{a\sqrt{K/M}}{\sqrt{1+\mu}}=a\sqrt{\frac{K}{M+m}}.$$

This is (3): in the long-wave limit the guest adds its full mass to the cage.

### Step 5: slopes and flattening

Let $h(t)=t/\sqrt{t^2+\mu\omega_0^2}$. It is odd, satisfies $|h|<1$, and increases because $h'(t)=\mu\omega_0^2/(t^2+\mu\omega_0^2)^{3/2}>0$. Differentiating (2),

$$\frac{d\omega_\pm}{d\Omega}=\tfrac12\left[h(\Omega+\omega_0)\pm h(\Omega-\omega_0)\right].\tag{12}$$

For the lower sign, $\Omega+\omega_0>\Omega-\omega_0$ and $|h|<1$ give

$$0<\frac{d\omega_-}{d\Omega}<1.$$

The acoustic branch thus rises with $q$, but at each $q<\pi/a$ less steeply than the chain of empty cages. For the upper sign, oddness turns the bracket into $h(\Omega+\omega_0)-h(\omega_0-\Omega)$, which is positive for $\Omega>0$. Both branches therefore rise from $q=0$ to $q=\pi/a$.

### Step 6: gap

Direct substitution in (8) gives $P(\omega_0^2)=-\mu\omega_0^4<0$. The parabola $P$ opens upwards and is negative between its roots, so

$$\omega_-<\omega_0<\omega_+$$

at every $q$. Since both branches are continuous and rising, $\omega_-$ fills the band from $0$ to $\omega_-(\pi/a)$, and $\omega_+$ fills the band that starts at $\omega_0\sqrt{1+\mu}$. Between these bands no real $q$ solves (1), which proves (4). The lower edge follows from (2) with $\Omega=\Omega_m$.

### Step 7: avoided crossing

By (11) with the lower sign, $\omega_+-\omega_-$ is least where $(\Omega-\omega_0)^2$ vanishes. This point lies inside the zone if $\omega_0<\Omega_m$, and the difference there is $\sqrt\mu\,\omega_0$. At the same point $h(\Omega-\omega_0)=0$ and $h(2\omega_0)=2/\sqrt{4+\mu}$. Equation (12) then gives $d\omega_\pm/d\Omega=1/\sqrt{4+\mu}$ for both branches, and the chain rule completes (5).

Energy in a narrow wave packet of a harmonic chain travels at the group velocity $d\omega/dq$. At the crossing the guests thus reduce this velocity to less than half its value for empty cages at the same $q$. $\blacksquare$

## Illustration: methane in structure I clathrate hydrate

The hydrate is represented by a model chain in which all cages are alike and each holds one methane molecule. The molecular masses are 16.04 amu for methane and 18.015 amu for water. The other inputs are assumed model parameters:

- 6 water molecules per cage
- a cage spring constant $K=$ 10 N/m
- a spacing $a=$ 0.6 nm
- a guest quantum $\hbar\omega_0=$ 5 meV

These give $M=$ 108.1 amu and $\mu=$ 0.148. The empty chain reaches $\hbar\Omega_m=$ 9.83 meV, which exceeds $\hbar\omega_0$, so the uncoupled curves cross inside the zone.

| Quantity | Formula | Model value |
|---|---|---|
| Sound speed | $a\sqrt{K/(M+m)}$ | 4180 m/s |
| Wavenumber of closest approach | $qa=2\arcsin(\omega_0/\Omega_m)$ | 1.07 rad |
| Least splitting | $\hbar\omega_0\sqrt\mu$ | 1.93 meV |
| Group velocity at that $q$ | $a\sqrt{K/M}\,\cos(qa/2)/\sqrt{4+\mu}$ | 1890 m/s |
| Lower gap edge | $\hbar\omega_-(\pi/a)$ | 4.88 meV |
| Upper gap edge | $\hbar\omega_0\sqrt{1+\mu}$ | 5.36 meV |

The model chain therefore carries no travelling wave in a window of 0.481 meV, which contains the guest quantum $\hbar\omega_0$.